# Site-selective Mott state in a two-orbital nickelate: atomic-limit criterion

## 1. Model, conventions, result

Setting: a model nickelate with the formula LuNiO$_3$. Formal valences Lu$^{3+}$, O$^{2-}$ give Ni$^{3+}$, i.e. $3d^7$. Premises:

- The $t_{2g}$ shell is filled with six electrons. The formal count on a site is $d^{6+n}$, with $n$ electrons in two degenerate $e_g$ orbitals $m=1,2$. The mean is $\langle n\rangle=1$.
- Half of the octahedra are expanded (sublattice A), half are contracted (sublattice B). The $e_g$ level is $-\Delta_s/2$ on A and $+\Delta_s/2$ on B, with $\Delta_s>0$ held fixed.
- Atomic limit: no hopping and no Coulomb interaction between sites.
- $U>3J>0$.

On each site the interaction has the Kanamori form

$$
\begin{aligned}
H_{\rm int}={}&U D+(U-2J)R+(U-3J)Q-JF+JP,\\
D={}&\sum_m n_{m\uparrow}n_{m\downarrow},\qquad R=n_{1\uparrow}n_{2\downarrow}+n_{1\downarrow}n_{2\uparrow},\qquad Q=\sum_\sigma n_{1\sigma}n_{2\sigma},\\
F={}&c^\dagger_{1\uparrow}c_{1\downarrow}c^\dagger_{2\downarrow}c_{2\uparrow}+\text{h.c.},\qquad
P=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}c_{2\downarrow}c_{2\uparrow}+\text{h.c.}
\end{aligned}
$$

$F$ flips two spins, $P$ moves a pair between orbitals.

Gap convention, with $E(N)$ the lowest energy of the lattice at $N$ electrons:

$$E_g=E(N+1)+E(N-1)-2E(N).$$

**Result.** The transfer

$$e_g^1(\text{A})+e_g^1(\text{B})\to e_g^2(\text{A},S=1)+e_g^0(\text{B})$$

costs $U-3J-\Delta_s$. The disproportionated insulator is the ground state for

$$\boxed{U-3J<\Delta_s},\qquad \boxed{E_g=\min(U+J,\ \Delta_s-U+3J)}.$$

## 2. Route 1: explicit levels and electron transfers

Method: diagonalise $H_{\rm int}$ in the occupation basis, then bound the energy of every rearrangement at fixed electron number.

**Step 1: levels of one site.** Let $e(n)$ be the lowest eigenvalue of $H_{\rm int}$ with $n$ electrons.

- $n=0$ and $n=1$: there is no pair to interact, so $e(0)=e(1)=0$.
- $n=2$, parallel spins in different orbitals: energy $U-3J$, two states.
- $n=2$, antiparallel spins in different orbitals. In the basis $c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle$, $c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle$:

$$\begin{pmatrix}U-2J&-J\\-J&U-2J\end{pmatrix}\ \Rightarrow\ U-3J,\quad U-J.$$

- $n=2$, both electrons in one orbital. In the basis $c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle$, $c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle$:

$$\begin{pmatrix}U&J\\J&U\end{pmatrix}\ \Rightarrow\ U-J,\quad U+J.$$

The three states at $U-3J$ form the triplet $S=1$. Since $J>0$ they are lowest, so $e(2)=U-3J$.

- $n=3$: one orbital is full, the other holds one electron. $F$ needs two singly occupied orbitals and $P$ needs a full and an empty one, so both vanish here. The three pairs contribute $U$, $U-2J$ and $U-3J$. Hence $e(3)=3U-5J$.
- $n=4$: $e(4)=2U+2(U-2J)+2(U-3J)=6U-10J$.

The increments $\delta_n=e(n)-e(n-1)$ are

| $n$ | $e(n)$ | $\delta_n$ |
|---|---|---|
| 1 | $0$ | $0$ |
| 2 | $U-3J$ | $U-3J$ |
| 3 | $3U-5J$ | $2U-2J$ |
| 4 | $6U-10J$ | $3U-5J$ |

Successive increments differ by $U-3J$, $U+J$, $U-3J$. All three are positive, so $\delta_1<\delta_2<\delta_3<\delta_4$.

**Step 2: cost of disproportionation.** Start from one electron on A and one on B. The level energies cancel: $-\Delta_s/2+\Delta_s/2=0$. With both electrons on A the energy is $e(2)-\Delta_s$. Therefore

$$\Delta E=U-3J-\Delta_s.$$

For $\Delta_s<U-3J$ the pattern (A: 2, B: 0) can lower its energy by moving one electron from A to B. It is then not the ground state.

**Step 3: sufficiency.** Take the pattern (A: 2, B: 0) on the whole lattice and compare it with any other distribution of the same electrons. Suppose $m$ electrons are missing from some sites and $m$ are extra on others.

Removals. B is empty, so electrons are missing from A alone. The first electron taken from an A site costs $\Delta_s/2-\delta_2$, the second $\Delta_s/2-\delta_1$. The first is the smaller. Each removal thus costs at least

$$r=\frac{\Delta_s}{2}-(U-3J).$$

Additions. The increments grow with $n$, so an extra electron costs at least $\delta_3-\Delta_s/2$ on A and at least $\delta_1+\Delta_s/2$ on B. Each addition thus costs at least

$$a=\min\left(2U-2J-\frac{\Delta_s}{2},\ \frac{\Delta_s}{2}\right).$$

The rearranged lattice lies above the pattern by at least $m(a+r)$, with

$$a+r=\min(U+J,\ \Delta_s-U+3J).$$

Since $U+J>0$, this is positive exactly when $\Delta_s>U-3J$. The pattern is then the ground-state distribution of charge. Each A site carries $S=1$, each B site $S=0$.

**Step 4: gap.** With one electron more, a distribution has $m$ removals and $m+1$ additions. Its energy above $E(N)$ is at least $m(a+r)+a\ge a$. The value $a$ is reached for $m=0$, so $E(N+1)-E(N)=a$. In the same way $E(N-1)-E(N)=r$. Hence

$$E_g=a+r=\min(U+J,\ \Delta_s-U+3J).$$

The two entries are two processes:

- $U+J$: an electron leaves one A site and enters another, $e_g^2+e_g^2\to e_g^1+e_g^3$. This is the Mott gap of the half-filled sublattice.
- $\Delta_s-U+3J$: an electron goes from A to B, $e_g^2+e_g^0\to e_g^1+e_g^1$. This undoes the disproportionation.

They are equal at $\Delta_s=2(U-J)$. Below this splitting the second sets the gap, above it the first.

## 3. Route 2: orbital pseudospin and occupation staircase

Method: obtain the levels from an operator identity, then read criterion and gap from the electron number as a function of the chemical potential $\mu$.

**Step 1: operator identity.** Define $N=\sum_{m\sigma}n_{m\sigma}$ for one site and the orbital pseudospin

$$T_\alpha=\frac12\sum_{mm'\sigma}c^\dagger_{m\sigma}(\tau_\alpha)_{mm'}c_{m'\sigma},\qquad \alpha=x,y,z,$$

with Pauli matrices $\tau_\alpha$. Write $n_m=n_{m\uparrow}+n_{m\downarrow}$. From $n_m^2=n_m+2n_{m\uparrow}n_{m\downarrow}$ and $n_1n_2=Q+R$,

$$T_z^2=\frac14(n_1-n_2)^2=\frac N4+\frac D2-\frac{Q+R}{2}.$$

For $T_x=\frac12(X_\uparrow+X_\downarrow)$ with $X_\sigma=c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}$, anticommutation gives

$$X_\sigma^2=n_{1\sigma}+n_{2\sigma}-2n_{1\sigma}n_{2\sigma},\qquad X_\uparrow X_\downarrow=P-F.$$

$X_\uparrow$ and $X_\downarrow$ commute, so

$$T_x^2=\frac N4-\frac Q2+\frac12(P-F).$$

Adding the two squares,

$$2J(T_x^2+T_z^2)=JN+JD-JR-2JQ+J(P-F).$$

The number of pairs is $N(N-1)/2=D+Q+R$. Therefore

$$H_{\rm int}=(U-J)\frac{N(N-1)}{2}+2J\left(T_x^2+T_z^2\right)-JN.$$

**Step 2: levels from quantum numbers.** Use $T_x^2+T_z^2=T(T+1)-T_y^2$. The operators $N$, $\mathbf T^2$ and $T_y$ commute with each other, so the spectrum follows without a matrix.

- $N=0,4$: $T=0$. Energies $0$ and $6(U-J)-4J=6U-10J$.
- $N=1,3$: $T=\frac12$ and $T_x^2+T_z^2=\frac12$. Energies $0$ and $3(U-J)+J-3J=3U-5J$.
- $N=2$: antisymmetry pairs $S=1$ with $T=0$, and $S=0$ with $T=1$. The first gives $U-3J$. The second gives $U-J$ for $T_y=\pm1$ and $U+J$ for $T_y=0$.

**Step 3: partition function of a site.** Let $x$ be the chemical potential measured from the site's $e_g$ level, and $\beta=1/k_BT$, where $T$ in this one formula is the temperature. With the multiplicities of Step 2,

$$
\begin{aligned}
Z(x)={}&1+4e^{\beta x}+\left[3e^{-\beta(U-3J)}+2e^{-\beta(U-J)}+e^{-\beta(U+J)}\right]e^{2\beta x}\\
&+4e^{-\beta(3U-5J)}e^{3\beta x}+e^{-\beta(6U-10J)}e^{4\beta x},
\end{aligned}
$$

$$\langle n\rangle=\frac1\beta\frac{\partial\ln Z}{\partial x}.$$

For $\beta\to\infty$ at fixed $x$ the largest term dominates. The lowest levels for successive $n$ exchange dominance at

$$x=0,\quad U-3J,\quad 2U-2J,\quad 3U-5J.$$

These thresholds are in ascending order for $U>3J>0$. At each of them $\langle n\rangle$ rises by one.

**Step 4: merge the two staircases.** On A, $x=\mu+\Delta_s/2$. On B, $x=\mu-\Delta_s/2$. The thresholds in $\mu$ are

| step | sublattice A | sublattice B |
|---|---|---|
| $0\to1$ | $-\Delta_s/2$ | $\Delta_s/2$ |
| $1\to2$ | $U-3J-\Delta_s/2$ | $U-3J+\Delta_s/2$ |
| $2\to3$ | $2U-2J-\Delta_s/2$ | $2U-2J+\Delta_s/2$ |
| $3\to4$ | $3U-5J-\Delta_s/2$ | $3U-5J+\Delta_s/2$ |

The mean of one electron per site means two per A–B pair. So $\mu$ lies between the second and the third threshold of the merged list.

The lowest threshold is $-\Delta_s/2$: the first electron goes to A. The second lowest is

$$\mu_2=\min\left(U-3J-\frac{\Delta_s}{2},\ \frac{\Delta_s}{2}\right).$$

If the first entry is smaller, the second electron also goes to A. This is the condition $U-3J<\Delta_s$, and the plateau has A: 2, B: 0. If the second entry is smaller, the plateau has A: 1, B: 1.

**Step 5: plateau width.** The edges of the plateau are the energy released on removing an electron, $E(N)-E(N-1)$, and the energy needed to add one, $E(N+1)-E(N)$. Its width is therefore $E_g$.

For $\Delta_s>U-3J$ the third threshold is

$$\mu_3=\min\left(2U-2J-\frac{\Delta_s}{2},\ \frac{\Delta_s}{2}\right),$$

and subtraction of $\mu_2=U-3J-\Delta_s/2$ gives

$$E_g=\mu_3-\mu_2=\min(U+J,\ \Delta_s-U+3J).$$

For $\Delta_s<U-3J$ the edges are $\mu_2=\Delta_s/2$ and $\mu_3=U-3J-\Delta_s/2$, so

$$E_g=U-3J-\Delta_s.$$

The gap closes from both sides at $\Delta_s=U-3J$.

## 4. Numerical case

Assumed model parameters: $U=$ 2 eV, $J=$ 0.6 eV, and three assumed splittings. They give $U-3J=$ 0.200 eV, $U+J=$ 2.60 eV and $2(U-J)=$ 2.80 eV. The results belong to the model, not to the compound LuNiO$_3$.

| $\Delta_s$ (eV) | $U-3J-\Delta_s$ (eV) | ground pattern (A, B) | $E_g$ (eV) | process that sets $E_g$ |
|---|---|---|---|---|
| 0.1 | 0.100 | (1, 1) | 0.100 | B to A |
| 0.5 | −0.300 | (2, 0) | 0.300 | A to B |
| 3.2 | −3 | (2, 0) | 2.60 | A to A |

## 5. Reading in the $p$–$d$ picture

Let $L$ denote a hole in ligand orbitals of $e_g$ symmetry around one Ni site. Keep the total charge of each octahedron and write the formal $d^{6+n}$ as $d^8L^{2-n}$ for $n\le2$:

$$e_g^2\leftrightarrow d^8,\qquad e_g^1\leftrightarrow d^8L,\qquad e_g^0\leftrightarrow d^8L^2.$$

The transfer becomes

$$d^8L+d^8L\to d^8+d^8L^2.$$

The Ni count stays at $d^8$, and a ligand hole moves from A to B.

**Spins.** Take $d^8$ with spin $S_d=1$, coupled to the total ligand-hole spin $\mathbf s$ by $K\,\mathbf S_d\cdot\mathbf s$ with $K>0$. For total spin $S$,

$$\mathbf S_d\cdot\mathbf s=\tfrac12\left[S(S+1)-2-s(s+1)\right].$$

- $d^8L$: $s=\frac12$. The lowest level has $S=\frac12$ and energy $-K$. Two ligand orbitals give four states, as for $e_g^1$.
- $d^8L^2$: take the hole pair with $s=1$, whose repulsion is $V$, and assume that pairs with $s=0$ have no smaller repulsion. The lowest level has $S=0$ and exchange energy $-2K$. The $s=1$ pair has one orbital state, so this level is single, as for $e_g^0$.
- $d^8$: three states with $S=1$, as for the lowest level of $e_g^2$.

**Energy.** Let a ligand hole cost $\Delta_s$ more on A than on B. The exchange energy changes by $-2K-2(-K)=0$. What remains is

$$\Delta E=V-\Delta_s.$$

Comparison with $U-3J-\Delta_s$ identifies $U-3J$ with $V$. In this reading $U$ and $J$ are parameters of the effective $e_g$ orbitals. The repulsion within the Ni $d$ shell cancels from the transfer, because the $d$ count does not change.

The process behind $U+J$ reads $d^8+d^8\to d^8L+d^9$.

## 6. What each route assumes

**Both routes.** Isolated sites, fixed $\Delta_s$, equal numbers of A and B sites, one $e_g$ electron per site on average, and $U>3J>0$. The elastic energy of the distortion that produces $\Delta_s$ is not part of the balance. The criterion compares charge patterns at a given distortion.

**Route 1.**

- Fixed electron number and zero temperature.
- Density terms $U$, $U-2J$, $U-3J$. The amplitudes of $F$ and $P$ may differ from $J$. With amplitudes $J_F$ and $J_P$ the antiparallel levels are $U-2J\pm J_F$ and $U\pm J_P$. For $|J_F|\le J$ and $|J_P|\le3J$ none lies below $U-3J$, so $e(2)$, the criterion and the gap are unchanged. If $|J_F|<J$, the level $U-3J$ keeps the two parallel-spin states and the full triplet degeneracy is lost.
- Growing increments $\delta_n$, which turn the cost of single transfers into a bound for all rearrangements.

**Route 2.**

- Exchange of electrons with a reservoir at chemical potential $\mu$, and the limit of zero temperature at fixed $\mu$.
- Amplitudes of $F$ and $P$ both equal to $J$, together with the interorbital repulsion $U-2J$. The pseudospin identity rests on these relations.
- Growing increments $\delta_n$, which put the thresholds of each sublattice in order and make every step a one-electron step.